# Richardson constants of (100) and (111) contacts to n-type silicon: a program that tests the result

```python
"""Ideal thermionic Richardson constants of n-type silicon.

Result under test: A* = A0 * mu(n), A0 = 4 pi q m0 k^2 / h^3, with
  mu(100) = 2 mt + 4 sqrt(ml mt)
  mu(111) = 6 sqrt((mt^2 + 2 ml mt)/3)
ml, mt: longitudinal and transverse valley masses in units of m0.
n: unit normal of the contact; W: inverse mass tensor in units of 1/m0.
The density-of-states mass (36 ml mt^2)^(1/3) gives the electron
density correctly, but not the emission constant.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull

q, kB, hbar, h, m0 = const.e, const.k, const.hbar, const.h, const.m_e
pi = np.pi

# Rough typical inputs for an n-type silicon contact
ml, mt = 0.92, 0.19
T = 300.0                 # K
barrier = 0.70            # eV, before image-force lowering
donors_cm3 = 1e16
eps_r = 11.7
mobility_cm2 = 1200.0     # cm2/Vs
alpha = 0.5               # 1/eV, nonparabolicity
free_path_nm = 10.0       # assumed; the mobility implies about 37 nm
lattice_nm = 0.543
valley_fraction = 0.85    # valley position in units of 2 pi / a

kT = kB * T / q           # eV
n100 = np.array([1.0, 0.0, 0.0])
n111 = np.ones(3) / np.sqrt(3)
axes = np.eye(3)          # each axis carries two opposite valleys


def inverse_mass(axis):
    return np.eye(3) / mt + (1 / ml - 1 / mt) * np.outer(axis, axis)


def valley_integrals(W, n, a=0.0, mesh=(48, 40, 48)):
    """One-way flux (1/m2 s) and density (1/m3) at unit fugacity.

    Direct k-space quadrature; the polar axis is W n, so that the
    half space of positive normal velocity is a hemisphere.
    a is the nonparabolicity times kT.
    """
    nr, nc, nphi = mesh
    p = W @ n
    e3 = p / np.linalg.norm(p)
    e1 = np.cross(e3, axes[np.argmin(abs(e3))])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(e3, e1)
    x, wx = np.polynomial.legendre.leggauss(nc)
    c, wc = (x + 1) / 2, wx / 2
    s = np.sqrt(1 - c**2)
    phi = 2 * pi * np.arange(nphi) / nphi
    rays = (s[:, None, None] * np.cos(phi)[None, :, None] * e1
            + s[:, None, None] * np.sin(phi)[None, :, None] * e2
            + c[:, None, None] * e3)
    form = np.einsum('abi,ij,abj->ab', rays, W, rays)
    y, wy = np.polynomial.legendre.leggauss(nr)
    k, wk = 4.5 * (y + 1), 4.5 * wy
    g = k[:, None, None]**2 * form / 2
    energy = g if a == 0 else (np.sqrt(1 + 4 * a * g) - 1) / (2 * a)
    weight = np.exp(-energy)
    vn = k[:, None, None] * (rays @ p) / (1 + 2 * a * energy)
    measure = (wk * k**2)[:, None, None] * wc[None, :, None]
    measure = measure * 2 * pi / nphi
    states = 2 / (2 * pi)**3 * (m0 * kB * T / hbar**2)**1.5
    flux = states * np.sqrt(kB * T / m0) * np.sum(measure * vn * weight)
    density = states * 2 * np.sum(measure * weight)
    return flux, density


def direct_sum(n, **options):
    """Richardson constant (A/cm2 K2) and band density (1/m3)."""
    parts = [valley_integrals(inverse_mass(ax), n, **options)
             for ax in axes]
    flux, density = 2 * np.sum(parts, axis=0)
    return q * flux / T**2 * 1e-4, density


def shadow_mass(l2, ml_=ml):
    return np.sqrt(mt**2 * l2 + ml_ * mt * (1 - l2))


def mu100(ml_):
    return 2 * mt + 4 * np.sqrt(ml_ * mt)


def mu111(ml_):
    return 6 * np.sqrt((mt**2 + 2 * ml_ * mt) / 3)


A0 = 4 * pi * q * m0 * kB**2 / h**3 * 1e-4
m_dos = (36 * ml * mt**2)**(1 / 3)
m_one = (ml * mt**2)**(1 / 3)
A100, A111, Ados = A0 * mu100(ml), A0 * mu111(ml), A0 * m_dos
Nc = 2 * (m_dos * m0 * kB * T / (2 * pi * hbar**2))**1.5

# Richardson constants and density from the definition
num100, dens100 = direct_sum(n100)
num111, dens111 = direct_sum(n111)
assert abs(num100 / A100 - 1) < 1e-7
assert abs(num111 / A111 - 1) < 1e-7
assert abs(dens100 / Nc - 1) < 1e-7
assert abs(dens111 / Nc - 1) < 1e-7
coarse = (24, 20, 24)
shift100 = abs(direct_sum(n100, mesh=coarse)[0] - num100)
shift111 = abs(direct_sum(n111, mesh=coarse)[0] - num111)
assert max(shift100, shift111) < 0.1

# Flux of each valley equals density times its thermal speed factor
for n in (n100, n111):
    for ax in axes:
        W = inverse_mass(ax)
        flux, density = valley_integrals(W, n)
        speed = np.sqrt(kB * T * (n @ W @ n) / (2 * pi * m0))
        assert abs(flux / density / speed - 1) < 1e-7

# (100) is the minimum and (111) the maximum over directions
rng = np.random.default_rng(4)
for n in rng.normal(size=(40, 3)):
    n /= np.linalg.norm(n)
    value = direct_sum(n)[0]
    assert num100 - 1e-5 < value < num111 + 1e-5
    general = A0 * 2 * np.sum(shadow_mass(n**2))
    assert abs(value / general - 1) < 1e-7

# Shadow area of the ellipsoid k.W.k = 2, from a convex hull;
# an inscribed polygon is slightly too small, hence the tolerance
th = np.linspace(0, pi, 301)[:, None]
ph = np.linspace(0, 2 * pi, 600, endpoint=False)[None, :]
ball = np.stack([np.sin(th) * np.cos(ph), np.sin(th) * np.sin(ph),
                 np.cos(th) + 0 * ph], axis=-1).reshape(-1, 3)
for n, ax in ((n100, axes[0]), (n100, axes[1]), (n111, axes[0])):
    W = inverse_mass(ax)
    form = np.einsum('ai,ij,aj->a', ball, W, ball)
    surface = ball * np.sqrt(2 / form)[:, None]
    u = np.cross(n, axes[2])
    u /= np.linalg.norm(u)
    v = np.cross(n, u)
    area = ConvexHull(np.c_[surface @ u, surface @ v]).volume
    assert abs(area / (2 * pi * shadow_mass((n @ ax)**2)) - 1) < 1e-3

# Nonparabolic correction from modified energy and velocity
nonpar = 1 + 2 * alpha * kT
for n, base in ((n100, num100), (n111, num111)):
    ratio = direct_sum(n, a=alpha * kT)[0] / base
    assert abs(ratio / nonpar - 1) < 1e-6

# Depletion field of the example (SI, potentials in volts)
eps = eps_r * const.epsilon_0
Nd = donors_cm3 * 1e6
fermi_depth = kT * np.log(Nc / Nd)
v_bi = barrier - fermi_depth
psi = v_bi - kT
field = np.sqrt(2 * q * Nd * psi / eps)
width = 2 * psi / field
charge_int = quad(lambda v: 1 - np.exp(-v / kT), 0, v_bi)[0]
field_num = np.sqrt(2 * q * Nd * charge_int / eps)
assert abs(field_num / field - 1) < 1e-6

# Image-force barrier: position, lowering and curvature of the top
x_top = np.sqrt(q / (16 * pi * eps * field))
lowering = np.sqrt(q * field / (4 * pi * eps))
curvature = 2 * field / x_top


def band_edge(x):
    return (-field * x + field * x**2 / (2 * width)
            - q / (16 * pi * eps * x))


found = minimize_scalar(lambda x: -band_edge(x * 1e-9),
                        bounds=(0.3, 30), method='bounded',
                        options={'xatol': 1e-9})
x_num = found.x * 1e-9
d = 0.02 * x_num
curv_num = -(band_edge(x_num + d) - 2 * band_edge(x_num)
             + band_edge(x_num - d)) / d**2
# The formulas take the field as constant up to the top, which
# gives errors of the order of x_top/width, about one percent
assert abs(x_num / x_top - 1) < 0.02
assert abs(-band_edge(x_num) / lowering - 1) < 0.02
assert abs(curv_num / curvature - 1) < 0.04


# Transmission of a parabolic barrier from the Schroedinger equation
def parabola_transmission(e):
    """e is energy above the top in units of hbar omega."""
    L = 24.0
    k = np.sqrt(L**2 / 4 + e)
    dk = L / (4 * k)
    y = 1 / np.sqrt(k) + 0j
    dy = (1j * k - dk / (2 * k)) * y
    sol = solve_ivp(lambda z, f: [f[1], -(z * z / 4 + e) * f[0]],
                    (L, -L), [y, dy], method='DOP853',
                    rtol=1e-9, atol=1e-11)
    y, dy = sol.y[:, -1]
    incoming = np.sqrt(k) * (y + (dy - dk / (2 * k) * y) / (1j * k)) / 2
    return 1 / abs(incoming)**2


for e in (-0.3, 0.0, 0.2):
    law = 1 / (1 + np.exp(-2 * pi * e))
    # asymptotic wave matching at finite distance limits accuracy
    assert abs(parabola_transmission(e) / law - 1) < 2e-3


def top_factor(n):
    """Flux-weighted transmission factor of a smooth parabolic top.

    Reflection at the metal, x_top away, is left out. In a
    one-dimensional effective-mass model with a free-electron metal
    2 to 10 eV deep, it brings the (100) factor to about 0.6 to 0.4,
    so that the current is lowered, not raised.
    """
    total, weights = 0.0, 0.0
    for ax in axes:
        inv_mn = n @ inverse_mass(ax) @ n
        omega = np.sqrt(q * curvature * inv_mn / m0)
        theta = hbar * omega / (2 * kB * T)
        c = theta / pi
        assert c < 1
        factor = theta / np.sin(theta)
        direct = quad(lambda x: np.exp(-x - np.logaddexp(0, -x / c)),
                      -20, 50, points=[0], limit=300)[0]
        assert abs(direct / factor - 1) < 1e-6
        w = shadow_mass((n @ ax)**2)
        total += w * factor
        weights += w
    return total / weights


top100, top111 = top_factor(n100), top_factor(n111)


# Mean emission velocities and the drift-diffusion supply.
# The low-field mobility is used even at 38 kV/cm, which puts v_diff
# above silicon's saturation velocity of about 1e7 cm/s. With velocity
# saturation the (100) supply factor is about 0.60 instead of 0.87.
def emission_velocity(A):
    return A * 1e4 * T**2 / (q * Nc)


v100, v111, vdos = map(emission_velocity, (A100, A111, Ados))
D = mobility_cm2 * 1e-4 * kT
E_top = band_edge(x_num)
path = quad(lambda x: np.exp((band_edge(x * 1e-9) - E_top) / kT),
            x_num * 1e9, width * 1e9, limit=300,
            points=[10, 30, 80])[0] * 1e-9
v_diff = D / path
supply100, supply111 = 1 / (1 + v100 / v_diff), 1 / (1 + v111 / v_diff)


def transport(x_nm, n):
    x = x_nm * 1e-9
    slope = (-field + field * x / width + q / (16 * pi * eps * x**2))
    return (v100 / D - n * slope / kT) * 1e-9


run = solve_ivp(transport, (x_num * 1e9, width * 1e9), [1.0],
                method='LSODA', rtol=1e-9, atol=1e-11)
drive = run.y[0, -1] * np.exp((band_edge(width) - E_top) / kT)
assert abs(1 / drive / supply100 - 1) < 1e-5

boltz = np.exp(-barrier / kT)
J100, J111, Jdos = (A * T**2 * boltz for A in (A100, A111, Ados))
k_valley = valley_fraction * 2 * pi / lattice_nm
k_par111 = k_valley * np.sqrt(2 / 3)


def free_energy(k_nm):
    return (hbar * k_nm * 1e9)**2 / (2 * m0 * q)


print(f"longitudinal, transverse mass: {ml:.2f}, {mt:.2f} m0")
print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"free-electron A0: {A0:.2f} A/cm2K2")
print(f"(100) mass, 2 end-on valleys: {2*mt:.4f} m0")
print(f"(100) mass, 4 side-on valleys: {4*np.sqrt(ml*mt):.4f} m0")
print(f"(100) total emission mass: {mu100(ml):.4f} m0")
print(f"(111) mass per valley: {mu111(ml)/6:.4f} m0")
print(f"(111) total emission mass: {mu111(ml):.4f} m0")
print(f"DOS mass, one valley: {m_one:.4f} m0")
print(f"DOS mass, six valleys merged: {m_dos:.4f} m0")
print(f"A*(100): {A100:.1f} A/cm2K2")
print(f"A*(111): {A111:.1f} A/cm2K2")
print(f"A from merged DOS mass: {Ados:.1f} A/cm2K2")
print(f"direct k-space A*(100): {num100:.4f} A/cm2K2")
print(f"direct k-space A*(111): {num111:.4f} A/cm2K2")
print(f"mesh shift (100): {shift100:.1e} A/cm2K2")
print(f"mesh shift (111): {shift111:.1e} A/cm2K2")
print(f"ratio A*(100)/A(DOS): {A100/Ados:.4f}")
print(f"ratio A*(111)/A(DOS): {A111/Ados:.4f}")
print(f"ratio A*(111)/A*(100): {A111/A100:.4f}")
print(f"valley-number factor 6^(1/3): {6**(1/3):.4f}")
print(f"anisotropy factor (100): {mu100(ml)/(6*m_one):.4f}")
print(f"anisotropy factor (111): {mu111(ml)/(6*m_one):.4f}")
print(f"band density Nc: {Nc*1e-6:.3e} cm^-3")
print(f"emission velocity (100): {v100*100:.3e} cm/s")
print(f"emission velocity (111): {v111*100:.3e} cm/s")
print(f"emission velocity, DOS mass: {vdos*100:.3e} cm/s")
print(f"barrier before lowering: {barrier:.2f} eV")
print(f"ideal J (100): {J100:.3e} A/cm2")
print(f"ideal J (111): {J111:.3e} A/cm2")
print(f"J with DOS mass: {Jdos:.3e} A/cm2")
print(f"barrier error (100): {1e3*kT*np.log(A100/Ados):.2f} meV")
print(f"barrier error (111): {1e3*kT*np.log(A111/Ados):.2f} meV")
print(f"A*(100) if ml = 0.98 m0: {A0*mu100(0.98):.1f} A/cm2K2")
print(f"A*(111) if ml = 0.98 m0: {A0*mu111(0.98):.1f} A/cm2K2")
print(f"donors: {donors_cm3:.1e} cm^-3; permittivity: {eps_r:.1f}")
print(f"band edge above Fermi level: {fermi_depth:.4f} eV")
print(f"maximum field: {field*1e-8:.4f} MV/cm")
print(f"depletion width: {width*1e9:.1f} nm")
print(f"barrier-top distance: {x_top*1e9:.2f} nm")
print(f"image lowering: {lowering*1e3:.1f} meV")
print(f"image-lowering current factor: {np.exp(lowering/kT):.3f}")
print(f"parabolic-top factor, no metal reflection (100): {top100:.4f}")
print(f"parabolic-top factor, no metal reflection (111): {top111:.4f}")
print(f"nonparabolicity: {alpha:.1f} 1/eV; factor: {nonpar:.4f}")
print(f"mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"diffusion velocity, low-field mobility: {v_diff*100:.3e} cm/s")
print(f"supply factor, low-field mobility (100): {supply100:.4f}")
print(f"supply factor, low-field mobility (111): {supply111:.4f}")
print(f"assumed collision length: {free_path_nm:.0f} nm")
print(f"collision-free chance, straight normal path: {np.exp(-x_top*1e9/free_path_nm):.3f}")
print(f"Boltzmann factor at barrier: {boltz:.2e}")
print(f"valley position: {valley_fraction:.2f} x 2pi/a")
print(f"lattice constant: {lattice_nm:.3f} nm")
print(f"parallel k, (100) side valleys: {k_valley:.2f} 1/nm")
print(f"parallel k, (111) valleys: {k_par111:.2f} 1/nm")
print(f"free-metal energy for it (100): {free_energy(k_valley):.2f} eV")
print(f"free-metal energy for it (111): {free_energy(k_par111):.2f} eV")
print("success")
```

Output:

```
longitudinal, transverse mass: 0.92, 0.19 m0
temperature: 300 K; kT: 0.02585 eV
free-electron A0: 120.17 A/cm2K2
(100) mass, 2 end-on valleys: 0.3800 m0
(100) mass, 4 side-on valleys: 1.6724 m0
(100) total emission mass: 2.0524 m0
(111) mass per valley: 0.3586 m0
(111) total emission mass: 2.1514 m0
DOS mass, one valley: 0.3214 m0
DOS mass, six valleys merged: 1.0614 m0
A*(100): 246.6 A/cm2K2
A*(111): 258.5 A/cm2K2
A from merged DOS mass: 127.5 A/cm2K2
direct k-space A*(100): 246.6392 A/cm2K2
direct k-space A*(111): 258.5373 A/cm2K2
mesh shift (100): 3.1e-03 A/cm2K2
mesh shift (111): 5.0e-03 A/cm2K2
ratio A*(100)/A(DOS): 1.9337
ratio A*(111)/A(DOS): 2.0270
ratio A*(111)/A*(100): 1.0482
valley-number factor 6^(1/3): 1.8171
anisotropy factor (100): 1.0642
anisotropy factor (111): 1.1155
band density Nc: 2.744e+19 cm^-3
emission velocity (100): 5.049e+06 cm/s
emission velocity (111): 5.293e+06 cm/s
emission velocity, DOS mass: 2.611e+06 cm/s
barrier before lowering: 0.70 eV
ideal J (100): 3.862e-05 A/cm2
ideal J (111): 4.048e-05 A/cm2
J with DOS mass: 1.997e-05 A/cm2
barrier error (100): 17.05 meV
barrier error (111): 18.27 meV
A*(100) if ml = 0.98 m0: 253.1 A/cm2K2
A*(111) if ml = 0.98 m0: 266.1 A/cm2K2
donors: 1.0e+16 cm^-3; permittivity: 11.7
band edge above Fermi level: 0.2047 eV
maximum field: 0.0381 MV/cm
depletion width: 246.4 nm
barrier-top distance: 2.84 nm
image lowering: 21.7 meV
image-lowering current factor: 2.311
parabolic-top factor, no metal reflection (100): 1.0599
parabolic-top factor, no metal reflection (111): 1.0511
nonparabolicity: 0.5 1/eV; factor: 1.0259
mobility: 1200 cm2/Vs
diffusion velocity, low-field mobility: 3.424e+07 cm/s
supply factor, low-field mobility (100): 0.8715
supply factor, low-field mobility (111): 0.8661
assumed collision length: 10 nm
collision-free chance, straight normal path: 0.753
Boltzmann factor at barrier: 1.74e-12
valley position: 0.85 x 2pi/a
lattice constant: 0.543 nm
parallel k, (100) side valleys: 9.84 1/nm
parallel k, (111) valleys: 8.03 1/nm
free-metal energy for it (100): 3.69 eV
free-metal energy for it (111): 2.46 eV
success
```
